# Valence electron counts of four metallocenes and the eighteen-electron rule: test program

```python
"""Valence electron count of M(C5H5)2 for M = Mn, Fe, Co, Ni.

Result under test: N = g + 10 - q, with g the group number and q the charge;
among the neutral complexes only M = Fe has N = 18.
Also tested: six ring donor orbitals and nine metal orbitals give exactly
nine orbitals at or below the metal level, which hold 18 electrons.
Model energies are in hartree and lengths in bohr. The orbital model uses
single Gaussians and a coupling proportional to overlap; it is a counting
model, not a prediction of real orbital energies.
"""
import numpy as np
from pyscf import gto
from pyscf.data.elements import charge

group = {"Mn": 7, "Fe": 8, "Co": 9, "Ni": 10}

# Model geometry: two parallel eclipsed rings, metal at the origin
ring_radius, ring_height, ch_length = 2.3, 3.1, 2.05
angles = 2 * np.pi * np.arange(5) / 5


def ring_points(radius, height):
    return [(radius * np.cos(t), radius * np.sin(t), height) for t in angles]


carbons = ring_points(ring_radius, ring_height) + ring_points(ring_radius, -ring_height)
hydrogens = (ring_points(ring_radius + ch_length, ring_height)
             + ring_points(ring_radius + ch_length, -ring_height))

# Sigma bonds are found from distances between the ligand atoms
ligand_atoms = np.array(carbons + hydrogens)
distances = np.linalg.norm(ligand_atoms[:, None] - ligand_atoms[None, :], axis=2)
bond_cutoff = 3.0
sigma_bonds = int(np.sum(np.triu(distances < bond_cutoff, k=1)))
ring_valence = 5 * 4 + 5 * 1
pi_neutral_ring = ring_valence - sigma_bonds  # two electrons per bond, two rings

# Hueckel levels of one ring, in units of |beta| relative to alpha
ring_matrix = np.zeros((5, 5))
for j in range(5):
    ring_matrix[j, (j + 1) % 5] = ring_matrix[(j + 1) % 5, j] = -1.0
ring_levels, ring_vectors = np.linalg.eigh(ring_matrix)
pi_anion_ring = 2 * int(np.sum(ring_levels < 0))
huckel_formula = np.sort(-2 * np.cos(angles))
assert np.allclose(ring_levels, huckel_formula, atol=1e-12)
assert pi_anion_ring == pi_neutral_ring + 1

# Three electron counts for each neutral complex
counts = {}
all_electrons = {}
for metal, g in group.items():
    neutral_count = g + 2 * pi_neutral_ring
    ionic_count = (g - 2) + 2 * pi_anion_ring
    all_electrons[metal] = charge(metal) + 10 * charge("C") + 10 * charge("H")
    core_electrons = charge("Ar") + 10 * charge("He")
    total_count = all_electrons[metal] - core_electrons - 2 * sigma_bonds
    assert neutral_count == ionic_count == total_count == g + 10
    counts[metal] = total_count
assert [m for m in counts if counts[m] == 18] == ["Fe"]

# Overlaps between nine metal orbitals and six occupied ring orbitals
sp_exponent, d_exponent, carbon_exponent = 0.2, 0.5, 0.3
molecule = gto.M(
    atom=[["Fe", (0.0, 0.0, 0.0)]] + [["C", point] for point in carbons],
    basis={"Fe": [[0, [sp_exponent, 1.0]], [1, [sp_exponent, 1.0]],
                  [2, [d_exponent, 1.0]]],
           "C": [[1, [carbon_exponent, 1.0]]]},
    unit="Bohr", verbose=0)
overlap = molecule.intor("int1e_ovlp")
pz_indices = 9 + 3 * np.arange(10) + 2
donors = np.zeros((10, 6))
donors[:5, :3] = ring_vectors[:, :3]
donors[5:, 3:] = ring_vectors[:, :3]
donor_overlap = overlap[:9, pz_indices] @ donors
singular_values = np.linalg.svd(donor_overlap, compute_uv=False)
rank = int(np.sum(singular_values > 1e-6))
assert rank == 6

# Orthogonal-orbital model: donors below the metal level, metal level at zero
donor_depth, coupling_scale = 0.2, 0.2
coupling = coupling_scale * donor_overlap


def model_levels(donor_energies):
    matrix = np.zeros((15, 15))
    matrix[:6, :6] = np.diag(donor_energies)
    matrix[6:, :6] = coupling
    matrix[:6, 6:] = coupling.T
    return np.linalg.eigvalsh(matrix)


levels = model_levels(-donor_depth * np.ones(6))
root = np.sqrt(donor_depth**2 / 4 + (coupling_scale * singular_values)**2)
pair_formula = np.sort(np.concatenate(
    [-donor_depth / 2 - root, np.zeros(9 - rank), -donor_depth / 2 + root]))
assert np.allclose(levels, pair_formula, atol=1e-12)

zero = 1e-9
bonding = int(np.sum(levels < -zero))
nonbonding = int(np.sum(abs(levels) <= zero))
antibonding = int(np.sum(levels > zero))
low_orbitals = bonding + nonbonding
assert (bonding, nonbonding, antibonding) == (6, 3, 6)
assert 2 * low_orbitals == 18

# Unequal donor energies must leave the number of low orbitals unchanged
uneven_levels = model_levels(-donor_depth * np.array([2, 1, 1, 2, 1, 1]))
uneven_low = int(np.sum(uneven_levels <= zero))
assert uneven_low == low_orbitals

# Fill the model levels from below
filling = {}
for metal, n_electrons in counts.items():
    occupation = np.clip(n_electrons - 2 * np.arange(15), 0, 2)
    holes = 2 * low_orbitals - int(occupation[:low_orbitals].sum())
    excess = int(occupation[low_orbitals:].sum())
    filling[metal] = (holes, excess)
assert [m for m in filling if filling[m] == (0, 0)] == ["Fe"]

print("Sigma bonds in both rings (number):", sigma_bonds)
print("Pi electrons, neutral ring (number):", pi_neutral_ring)
print("Pi electrons, ring anion (number):", pi_anion_ring)
print("Ring pi levels (|beta|, from alpha):", np.round(ring_levels, 3))
for metal in group:
    print(f"{metal}: group {group[metal]}, Z {charge(metal)}, "
          f"all electrons {all_electrons[metal]}, valence count {counts[metal]}")
    print(f"   M(2+) valence electrons {group[metal] - 2}, "
          f"holes in low set {filling[metal][0]}, "
          f"antibonding electrons {filling[metal][1]}")
    print(f"   charge needed for 18 electrons (e): {counts[metal] - 18:+d}")
print("Model ring radius, ring height, C-H length (bohr):",
      ring_radius, ring_height, ch_length)
print("Bond distance cutoff (bohr):", bond_cutoff)
print("Gaussian exponents: metal sp, metal d, carbon p (bohr^-2):",
      sp_exponent, d_exponent, carbon_exponent)
print("Donor depth, coupling scale (hartree):", donor_depth, coupling_scale)
print("Overlap singular values (no unit):", np.round(singular_values, 3))
print("Rank of coupling (number):", rank)
print("Bonding levels (hartree):", np.round(levels[:6], 4))
print("Nonbonding level (hartree):", f"{abs(levels[6:9]).max():.4f}")
print("Antibonding levels (hartree):", np.round(levels[9:], 4))
print("Bonding, nonbonding, antibonding orbitals (number):",
      bonding, nonbonding, antibonding)
print("Electrons held by the low set (number):", 2 * low_orbitals)
print("Low orbitals with unequal donor energies (number):", uneven_low)
print("PASS")
```

Output:

```
Sigma bonds in both rings (number): 20
Pi electrons, neutral ring (number): 5
Pi electrons, ring anion (number): 6
Ring pi levels (|beta|, from alpha): [-2.    -0.618 -0.618  1.618  1.618]
Mn: group 7, Z 25, all electrons 95, valence count 17
   M(2+) valence electrons 5, holes in low set 1, antibonding electrons 0
   charge needed for 18 electrons (e): -1
Fe: group 8, Z 26, all electrons 96, valence count 18
   M(2+) valence electrons 6, holes in low set 0, antibonding electrons 0
   charge needed for 18 electrons (e): +0
Co: group 9, Z 27, all electrons 97, valence count 19
   M(2+) valence electrons 7, holes in low set 0, antibonding electrons 1
   charge needed for 18 electrons (e): +1
Ni: group 10, Z 28, all electrons 98, valence count 20
   M(2+) valence electrons 8, holes in low set 0, antibonding electrons 2
   charge needed for 18 electrons (e): +2
Model ring radius, ring height, C-H length (bohr): 2.3 3.1 2.05
Bond distance cutoff (bohr): 3.0
Gaussian exponents: metal sp, metal d, carbon p (bohr^-2): 0.2 0.5 0.3
Donor depth, coupling scale (hartree): 0.2 0.2
Overlap singular values (no unit): [0.705 0.657 0.608 0.608 0.401 0.401]
Rank of coupling (number): 6
Bonding levels (hartree): [-0.2728 -0.2651 -0.2575 -0.2575 -0.2282 -0.2282]
Nonbonding level (hartree): 0.0000
Antibonding levels (hartree): [0.0282 0.0282 0.0575 0.0575 0.0651 0.0728]
Bonding, nonbonding, antibonding orbitals (number): 6 3 6
Electrons held by the low set (number): 18
Low orbitals with unequal donor energies (number): 9
PASS
```
